# Bond Angles Between Equivalent sd^n Hybrids in Metal Alkyls: a program that tests the result

```python
"""
Result under test: two equivalent axially symmetric sd^n hybrids
    h_u = (s + sqrt(n) d_u) / sqrt(n + 1)
are orthogonal when cos(angle)^2 = (1 - 2/n)/3, n >= 2.
Here u is the hybrid axis, s the s orbital, d_u the d orbital symmetric
about u, and n the ratio of d weight to s weight.
Complete sets of n+1 such hybrids exist for n = 2, 3, 5 but not n = 4.
Angular functions are normalised to a mean square of one on the sphere.
The example is a model metal-alkyl centre with rough typical parameters.
"""
from itertools import combinations, permutations, product
import numpy as np
from scipy import constants
from scipy.optimize import brentq, minimize_scalar

# Product quadrature on the unit sphere, exact for the polynomials used.
z_nodes, z_weights = np.polynomial.legendre.leggauss(12)
phi_nodes = 2 * np.pi * np.arange(24) / 24
z_grid, phi_grid = np.meshgrid(z_nodes, phi_nodes, indexing="ij")
rho_grid = np.sqrt(1 - z_grid**2)
sphere = np.column_stack([
    (rho_grid * np.cos(phi_grid)).ravel(),
    (rho_grid * np.sin(phi_grid)).ravel(), z_grid.ravel()])
quad_weights = np.repeat(z_weights / 2, 24) / 24


def hybrid(axis, s_weight, p_weight, d_weight, points=sphere):
    """Angular part of an axial hybrid with the given orbital weights."""
    c = points @ axis
    return (np.sqrt(s_weight) + np.sqrt(3 * p_weight) * c
            + np.sqrt(5 * d_weight) * (3 * c**2 - 1) / 2)


def weights_for(n, p_weight=0.0):
    s_weight = 1 / (n + 1)
    return s_weight, p_weight, 1 - s_weight - p_weight


def overlap(angle_deg, weights):
    """Overlap of two hybrids by quadrature."""
    t = np.radians(angle_deg)
    first = hybrid(np.array([0.0, 0.0, 1.0]), *weights)
    second = hybrid(np.array([np.sin(t), 0.0, np.cos(t)]), *weights)
    return float(np.sum(quad_weights * first * second))


def formula_angle(n):
    return np.degrees(np.arccos(np.sqrt((1 - 2 / n) / 3)))


# Overlap law and pair angles, from quadrature and root finding.
for n in (1, 2, 3, 4, 5):
    for angle in (0, 17, 48, 90, 133):
        p2 = (3 * np.cos(np.radians(angle))**2 - 1) / 2
        assert abs(overlap(angle, weights_for(n))
                   - (1 + n * p2) / (n + 1)) < 1e-12
acute = {}
obtuse = {}
touch = minimize_scalar(lambda a: overlap(a, weights_for(2)),
                        bounds=(40, 150), method="bounded",
                        options={"xatol": 1e-9})
assert abs(touch.fun) < 1e-10
acute[2] = obtuse[2] = touch.x
assert abs(acute[2] - formula_angle(2)) < 1e-3
for n in (3, 4, 5):
    acute[n] = brentq(lambda a: overlap(a, weights_for(n)), 40, 90)
    obtuse[n] = brentq(lambda a: overlap(a, weights_for(n)), 90, 150)
    assert abs(acute[n] - formula_angle(n)) < 1e-8
    assert abs(obtuse[n] - (180 - formula_angle(n))) < 1e-8
minimum_sd1 = min(overlap(a, weights_for(1)) for a in range(181))
assert minimum_sd1 > 0.2

# Explicit complete sets and their content in real d orbitals.
golden = (1 + np.sqrt(5)) / 2
axes = {
    2: np.eye(3),
    3: np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]],
                dtype=float),
    5: np.array([[0, 1, golden], [0, -1, golden], [1, golden, 0],
                 [-1, golden, 0], [golden, 0, 1], [golden, 0, -1]]),
}
x, y, z = sphere.T
real_d = np.array([
    np.sqrt(15) * x * y, np.sqrt(15) * y * z, np.sqrt(15) * z * x,
    np.sqrt(15) / 2 * (x**2 - y**2), np.sqrt(5) / 2 * (3 * z**2 - 1)])
expected_d = {2: [0, 0, 0, 1, 1], 3: [1, 1, 1, 0, 0], 5: [1] * 5}
d_content = {}
for n in axes:
    axes[n] = axes[n] / np.linalg.norm(axes[n], axis=1)[:, None]
    functions = np.array([hybrid(u, *weights_for(n)) for u in axes[n]])
    gram = (functions * quad_weights) @ functions.T
    assert np.allclose(gram, np.eye(n + 1), atol=1e-12)
    s_parts = functions @ quad_weights
    assert abs(np.sum(s_parts**2) - 1) < 1e-12
    assert np.allclose(functions.sum(axis=0) / np.sqrt(n + 1), 1,
                       atol=1e-12)
    assert np.allclose(axes[n].T @ axes[n], (n + 1) / 3 * np.eye(3))
    d_content[n] = np.sum(((functions * quad_weights) @ real_d.T)**2,
                          axis=0)
    assert np.allclose(d_content[n], expected_d[n], atol=1e-12)


def search_complete_sets(n):
    """Try every sign pattern of the axis Gram matrix.

    Reversing axes makes the first row positive. Axes in three dimensions
    require all but the three largest eigenvalues to vanish.
    """
    size = n + 1
    cosine = np.cos(np.radians(acute[n]))
    pairs = list(combinations(range(1, size), 2))
    matrices = []
    for signs in product((-1, 1), repeat=len(pairs)):
        g = np.full((size, size), cosine)
        np.fill_diagonal(g, 1)
        for (i, j), sign in zip(pairs, signs):
            g[i, j] = g[j, i] = sign * cosine
        matrices.append(g)
    eigenvalues = np.linalg.eigvalsh(np.array(matrices))
    misfit = np.max(np.abs(eigenvalues[:, :size - 3]), axis=1)
    return len(matrices), int(np.sum(misfit < 1e-8)), float(misfit.min())


set_search = {n: search_complete_sets(n) for n in (3, 4, 5)}
assert set_search[3][1] > 0 and set_search[5][1] > 0
assert set_search[4][1] == 0 and set_search[4][2] > 0.01

# A regular octahedron supplies only three independent sd5 hybrids.
octahedron = np.vstack([np.eye(3), -np.eye(3)])
oct_functions = np.array([hybrid(u, *weights_for(5)) for u in octahedron])
oct_gram = (oct_functions * quad_weights) @ oct_functions.T
oct_rank = np.linalg.matrix_rank(oct_gram, tol=1e-10)
assert oct_rank == 3

# Hybrid amplitude on the axis and ten degrees away from it.
pole = np.array([0.0, 0.0, 1.0])
tilt_deg = 10.0
tilt = np.radians(tilt_deg)
probe = np.array([pole, [np.sin(tilt), 0, np.cos(tilt)]])
amplitude = {}
retained = {}
for n in (3, 5):
    values = hybrid(pole, *weights_for(n), points=probe)
    amplitude[n] = values[0]
    retained[n] = values[1] / values[0]
    assert abs(values[0] - (1 + np.sqrt(5 * n)) / np.sqrt(n + 1)) < 1e-12
best = minimize_scalar(
    lambda w: -hybrid(pole, w, 0, 1 - w, points=probe)[0],
    bounds=(0.001, 0.999), method="bounded", options={"xatol": 1e-10})
best_n = (1 - best.x) / best.x
assert abs(best_n - 5) < 1e-4

# Rough parameters for a model d0 transition-metal methyl.
bond_nm = 0.21
contact_nm = 0.34
carbon_charge = -0.30
p_share = 0.10
coulomb_ev_nm = (constants.e / (4 * np.pi * constants.epsilon_0)) * 1e9


def carbon_distance(angle_deg):
    return 2 * bond_nm * np.sin(np.radians(angle_deg) / 2)


def charge_energy(directions):
    return sum(carbon_charge**2 * coulomb_ev_nm
               / (bond_nm * np.linalg.norm(a - b))
               for a, b in combinations(directions, 2))


def ligand_shapes(n):
    """Distinct shapes from choosing one end of every hybrid axis."""
    size = n + 1
    pairs = list(combinations(range(size), 2))
    orders = list(permutations(range(size)))
    seen_patterns = set()
    shapes = {}
    for signs in product((-1, 1), repeat=size):
        directions = axes[n] * np.array(signs)[:, None]
        close = (directions @ directions.T > 0).tolist()
        pattern = tuple(close[i][j] for i, j in pairs)
        if pattern in seen_patterns:
            continue
        seen_patterns.add(pattern)
        key = min(tuple(close[p[i]][p[j]] for i, j in pairs)
                  for p in orders)
        shapes[key] = (sum(pattern), charge_energy(directions))
    return sorted(shapes.values())


shapes = {n: ligand_shapes(n) for n in (3, 5)}
assert len(shapes[3]) == 3 and len(shapes[5]) == 4
assert shapes[3][0][0] == 0
for n in (3, 5):
    energies = [energy for _, energy in shapes[n]]
    assert energies == sorted(energies)
oct_energy = charge_energy(octahedron)
assert oct_energy < shapes[5][0][1]

# p character replaces d character; the s share is unchanged.
p_angles = {}
for n in (3, 5):
    w = weights_for(n, p_share)
    p_angles[n] = (brentq(lambda a: overlap(a, w), 40, 90),
                   brentq(lambda a: overlap(a, w), 90, 150))
    roots = np.roots([1.5 * w[2], w[1], w[0] - 0.5 * w[2]])
    expected = np.sort(np.degrees(np.arccos(roots)))
    assert np.allclose(p_angles[n], expected, atol=1e-8)
    assert p_angles[n][0] > acute[n]
assert abs(p_angles[3][1] - obtuse[3]) < 1e-8
assert carbon_distance(acute[5]) < contact_nm

print("PAIR ANGLES")
for n in (2, 3, 4, 5):
    print(f"sd{n}: cos^2 = {np.cos(np.radians(acute[n]))**2:.6f}; "
          f"angles = {acute[n]:.3f}, {obtuse[n]:.3f} deg")
print(f"sd1: smallest pair overlap = {minimum_sd1:.3f}")
print("COMPLETE SETS")
for n in (3, 4, 5):
    tried, found, misfit = set_search[n]
    print(f"sd{n}: sign patterns tried = {tried}, valid = {found}")
print(f"sd4: smallest eigenvalue misfit = {set_search[4][2]:.4f}")
print("d content in order xy, yz, zx, x2-y2, z2:")
for n in (2, 3, 5):
    print(f"sd{n}:", " ".join(f"{abs(v):.2f}" for v in d_content[n]))
print(f"Octahedron: independent sd5 hybrids = {oct_rank}")
print("HYBRID DIRECTIONALITY")
for n in (3, 5):
    print(f"sd{n}: axial amplitude / s amplitude = {amplitude[n]:.4f}")
    print(f"sd{n}: amplitude kept {tilt_deg:.0f} deg off axis = "
          f"{100 * retained[n]:.2f} %")
print(f"Largest axial amplitude occurs at n = {best_n:.3f}")
print("MODEL METAL-ALKYL: ROUGH INPUTS")
print(f"Metal-carbon distance = {bond_nm:.2f} nm")
print(f"Carbon van der Waals contact = {contact_nm:.2f} nm")
print(f"Carbon charge = {carbon_charge:.2f} e")
print(f"p share in neglected-effect estimate = {100 * p_share:.0f} %")
print("CARBON-CARBON DISTANCES")
for n in (3, 5):
    print(f"sd{n}: acute = {carbon_distance(acute[n]):.4f} nm; "
          f"obtuse = {carbon_distance(obtuse[n]):.4f} nm")
print("SHAPES AND UNSCREENED CARBON-CHARGE REPULSION")
for n in (3, 5):
    for number, (close_pairs, energy) in enumerate(shapes[n], 1):
        print(f"sd{n} shape {number}: acute pairs = {close_pairs}, "
              f"energy = {energy:.3f} eV")
print(f"Regular octahedron: energy = {oct_energy:.3f} eV")
print(f"Lowest sd5 shape minus octahedron = "
      f"{shapes[5][0][1] - oct_energy:.3f} eV")
print("PAIR ANGLES WITH p CHARACTER")
for n in (3, 5):
    print(f"sd{n} plus p: angles = {p_angles[n][0]:.3f}, "
          f"{p_angles[n][1]:.3f} deg")
print("done: every assertion held")
```

Printed output:

```
PAIR ANGLES
sd2: cos^2 = 0.000000; angles = 90.000, 90.000 deg
sd3: cos^2 = 0.111111; angles = 70.529, 109.471 deg
sd4: cos^2 = 0.166667; angles = 65.905, 114.095 deg
sd5: cos^2 = 0.200000; angles = 63.435, 116.565 deg
sd1: smallest pair overlap = 0.250
COMPLETE SETS
sd3: sign patterns tried = 8, valid = 1
sd4: sign patterns tried = 64, valid = 0
sd5: sign patterns tried = 1024, valid = 12
sd4: smallest eigenvalue misfit = 0.0871
d content in order xy, yz, zx, x2-y2, z2:
sd2: 0.00 0.00 0.00 1.00 1.00
sd3: 1.00 1.00 1.00 0.00 0.00
sd5: 1.00 1.00 1.00 1.00 1.00
Octahedron: independent sd5 hybrids = 3
HYBRID DIRECTIONALITY
sd3: axial amplitude / s amplitude = 2.4365
sd3: amplitude kept 10 deg off axis = 96.41 %
sd5: axial amplitude / s amplitude = 2.4495
sd5: amplitude kept 10 deg off axis = 96.23 %
Largest axial amplitude occurs at n = 5.000
MODEL METAL-ALKYL: ROUGH INPUTS
Metal-carbon distance = 0.21 nm
Carbon van der Waals contact = 0.34 nm
Carbon charge = -0.30 e
p share in neglected-effect estimate = 10 %
CARBON-CARBON DISTANCES
sd3: acute = 0.2425 nm; obtuse = 0.3429 nm
sd5: acute = 0.2208 nm; obtuse = 0.3573 nm
SHAPES AND UNSCREENED CARBON-CHARGE REPULSION
sd3 shape 1: acute pairs = 0, energy = 2.267 eV
sd3 shape 2: acute pairs = 3, energy = 2.737 eV
sd3 shape 3: acute pairs = 4, energy = 2.894 eV
sd5 shape 1: acute pairs = 5, energy = 6.562 eV
sd5 shape 2: acute pairs = 6, energy = 6.786 eV
sd5 shape 3: acute pairs = 9, energy = 7.459 eV
sd5 shape 4: acute pairs = 10, energy = 7.683 eV
Regular octahedron: energy = 6.162 eV
Lowest sd5 shape minus octahedron = 0.400 eV
PAIR ANGLES WITH p CHARACTER
sd3 plus p: angles = 76.658, 109.471 deg
sd5 plus p: angles = 67.458, 118.312 deg
done: every assertion held
```
